ARREST RADIUS OF A GAS-FILLED BLISTER

Result. A circular blister under a clamped thin plate holds M molecules of ideal gas at temperature T. For small deflection and negligible outside pressure the energy release rate is

G = 3MkT/(2πa²),

and growth stops at the radius

a* = √[3MkT/(2πGc)].

Neither the thickness nor the elastic modulus of the plate enters a*.

1. PREMISES AND CONVENTIONS

Geometry. A flat circular crack of radius a lies at depth h below the surface of a wafer. The layer above it is the plate. The wafer below is taken as rigid. r is the distance from the blister axis, and w(r) is the deflection, positive outward. w₀ = w(0) is the height of the blister.

(P1) The plate is homogeneous, linear elastic, isotropic in its own plane and free of residual stress. Its bending stiffness is D.

(P2) The plate is thin, h ≪ a, and the deflection is small, w₀ ≪ h. Kirchhoff bending theory is used, without shear deformation and without stretching of the midplane.

(P3) The edge is clamped: w(a) = 0 and w′(a) = 0. A prime means d/dr.

(P4) The cavity holds a fixed number M of molecules of an ideal gas at fixed T. Its volume V is the volume under the deflected plate; a closed crack has zero volume. k is the Boltzmann constant.

(P5) The outside pressure is set to zero. Section 8 restores it.

(P6) The crack stays circular. New crack area costs the energy Gc per unit area, where both new faces together count as one area. Gc is constant. The crack does not heal.

(P7) Plate and gas are in mechanical equilibrium at each radius. The crack grows while G > Gc and stops when G has fallen to Gc. Inertia is left out; energy released in excess of Gc goes to the heat bath.

Definition of G. With A = πa² the crack area and F the free energy of plate plus gas, at fixed M and T,

G = −dF/dA = −(1/(2πa)) dF/da.   (1)

The surface cost is not part of F. G is positive when growth lowers F.

2. SHAPE OF THE PLATE

Let the gas pressure be p. Balance of forces on the bent plate gives D∇⁴w = p. For a shape that depends on r alone this reads

(1/r) d/dr { r d/dr [ (1/r) d/dr (r w′) ] } = p/D.

Multiply by r and integrate:

r d/dr [ (1/r)(r w′)′ ] = p r²/(2D) + c₁.

A nonzero c₁ would mean a point force at the centre. There is none, so c₁ = 0. Divide by r and integrate again:

(1/r)(r w′)′ = p r²/(4D) + c₂.   (2)

Multiply by r and integrate:

r w′ = p r⁴/(16D) + c₂r²/2 + c₃.

The slope is finite at r = 0, so c₃ = 0. The clamp condition w′(a) = 0 gives c₂ = −p a²/(8D). Hence

w′ = −p r(a² − r²)/(16D).

One more integration, with w(a) = 0, gives

w = p(a² − r²)²/(64D),   w₀ = p a⁴/(64D).   (3)

3. VOLUME AND ELASTIC ENERGY

The volume under the plate is

V = 2π ∫₀ᵃ w r dr = (2πp/(64D)) ∫₀ᵃ (a² − r²)² r dr.

With s = a² − r² and r dr = −ds/2, the integral is ½ ∫₀^(a²) s² ds = a⁶/6. Therefore

V = πp a⁶/(192D),   or   p = 192DV/(πa⁶).   (4)

At fixed a the pressure is proportional to V. The elastic energy is the work done on the plate while it is filled from 0 to V:

U = ∫₀ⱽ p dV = ½pV = 96DV²/(πa⁶).   (5)

Check by the bending energy. For a clamped edge the Gaussian-curvature term integrates to zero, so U = (D/2) ∫(∇²w)² dA. From (2), ∇²w = p(2r² − a²)/(8D). Then

U = πD (p/(8D))² ∫₀ᵃ (2r² − a²)² r dr = πD (p²/(64D²)) (a⁶/6) = πp²a⁶/(384D).

This equals ½pV with V from (4).

4. EQUILIBRIUM OF PLATE AND GAS

The volume-dependent part of the free energy of M ideal-gas molecules is −MkT ln V. Its negative derivative with respect to V is the pressure MkT/V. With a fixed reference volume V₁ that makes the logarithm's argument a pure number,

F(a,V) = 96DV²/(πa⁶) − MkT ln(V/V₁).   (6)

D is the isothermal stiffness, so that U is a free energy at the same T.

At fixed a the volume adjusts until ∂F/∂V = 0:

192DV/(πa⁶) = MkT/V.   (7)

The left side is the pressure that the plate needs, the right side the pressure that the gas supplies. The second derivative, 192D/(πa⁶) + MkT/V², is positive, so the balance is a minimum of F. Solving (7):

Vₑ = a³ √[πMkT/(192D)],   (8)

pₑ = MkT/Vₑ = (1/a³) √[192DMkT/π].   (9)

Two consequences follow.

• The volume grows as a³ and the pressure falls as 1/a³.

• By (5), U = ½pₑVₑ = ½MkT. The elastic energy has the same value at every radius.

5. ENERGY RELEASE RATE

Insert (8) in (6):

Fₑ(a) = ½MkT − MkT ln(Vₑ/V₁).

Since ln Vₑ = 3 ln a + ½ ln[πMkT/(192D)],

Fₑ(a) = −3MkT ln a + terms independent of a.   (10)

In this shorthand a is measured in any fixed unit of length. The stiffness D sits in the terms independent of a. With dFₑ/da = −3MkT/a, definition (1) gives

G = 3MkT/(2πa²).   (11)

Where the energy comes from. The plate energy stays at ½MkT, so the plate gives up no net energy. The gas expands isothermally and does the work pₑdVₑ = MkT dVₑ/Vₑ = 3MkT da/a. This equals G·2πa da. The internal energy of an ideal gas depends on T alone, so the heat bath supplies this work as heat, and the entropy of the gas rises.

6. SECOND ROUTE: FIXED VOLUME AND EDGE MOMENT

The total derivative of F along the equilibrium path is

dFₑ/da = (∂F/∂a) at fixed V + (∂F/∂V)(dVₑ/da).

The second term vanishes by (7). The gas term in (6) does not contain a at fixed V. Hence the plate energy alone gives

G = −(1/(2πa)) ∂/∂a [96DV²/(πa⁶)] = 288DV²/(π²a⁸).   (12)

With V from (4),

G = p²a⁴/(128D).   (13)

Put p² = 192DMkT/(πa⁶) from (9) into (13):

G = 192MkT/(128πa²) = 3MkT/(2πa²).

This is (11) again, and it shows how D cancels: the gas law makes p² proportional to D, while (13) divides by D.

Equation (13) also has a local form. From w′ in Section 2, w″(a) = p a²/(8D), so

½D[w″(a)]² = p²a⁴/(128D) = G.

G is the bending energy per unit area of the plate at the clamped edge.

Load control matters for stability. At fixed p, (13) makes G rise as a⁴. At fixed M, (11) makes G fall as 1/a². The fixed gas content is what permits a stable arrest.

7. ARREST

Set G = Gc in (11):

a* = √[3MkT/(2πGc)].   (14)

G decreases strictly with a. So G > Gc for a < a*, and G < Gc for a > a*. By (P7) a crack that starts below a* grows to a* and stops there. A crack that starts above a* does not grow.

The same follows from the total energy. Add the surface cost:

E(a) = −3MkT ln a + πGc a² + constant.

dE/da = −3MkT/a + 2πGc a vanishes at a*. The second derivative is 3MkT/a² + 2πGc. At a* the first term equals 2πGc, so the sum is 4πGc > 0. The arrest radius is a minimum of E.

Energy budget. Let growth start at a₀ < a*, and put y = (a₀/a*)² < 1. The free energy released is

3MkT ln(a*/a₀) = −(3/2)MkT ln y.

By (14), πGc a*² = (3/2)MkT, so the new surface takes (3/2)MkT(1 − y). The rest,

Q = (3/2)MkT(y − 1 − ln y),

is dissipated. Q is positive because ln y < y − 1 for 0 < y < 1.

What the plate does set. Put G = Gc in (13) and use (3). The pressure and height at arrest are

p* = √(128DGc)/a*²,   w₀* = a*² √[Gc/(32D)].   (15)

At given M, T and Gc a stiffer plate gives a higher pressure and a flatter blister at the same radius.

8. TWO PREMISES MADE QUANTITATIVE

Outside pressure. Let the outside pressure be p₀. It adds p₀V to F. At fixed V this term does not depend on a, so (12) stays valid. The plate now carries the net load p − p₀:

p − p₀ = 192DV/(πa⁶),   pV = MkT.

Split the factor in (12) accordingly:

G = (3/(2πa²)) · [192DV/(πa⁶)] · V = 3(p − p₀)V/(2πa²).

With pV = MkT,

G = [3MkT/(2πa²)] (1 − p₀/p).   (16)

Eliminating V gives p(p − p₀) = 192DMkT/(πa⁶) = pₑ². This has two consequences.

• p falls as a grows. Both factors in (16) then fall, and there is again one arrest radius. Call it aₚ. From (16), aₚ² = a*²(1 − p₀/p), so aₚ < a*.

• p > pₑ(aₚ) > pₑ(a*) = p*. The relative decrease of the squared arrest radius is therefore smaller than p₀/p*.

Stretching. Take the deflection (3) and allow no in-plane displacement. The midplane strain is then ε = ½(w′)² along r and zero around the circle. A homogeneous plate has the stretching stiffness 12D/h², so its stretching energy is

Uₛ = ∫₀ᵃ ½(12D/h²) · ¼(w′)⁴ · 2πr dr.

Write x = r/a. Then w′ = −4(w₀/a) x(1 − x²), and

∫₀¹ x⁵(1 − x²)⁴ dx = 1/210.

This gives Uₛ = (128π/35) D w₀⁴/(h²a²). By (3) and (5), U = 32πD w₀²/(3a²). The ratio is

Uₛ/U = (12/35)(w₀/h)².   (17)

For a given deflection the true in-plane displacement minimises the stretching energy, and zero displacement is an admissible choice. So (17) is an upper bound on the stretching share for the deflection (3).

9. LINK TO THE IMPLANTED DOSE

Let Φ be the dose in hydrogen atoms per unit area. Let a fraction η of the atoms within a collection radius R end up as H₂ in one blister. Two atoms make one molecule:

M = ½ηΦπR².   (18)

Insert this in (14):

a* = R √[3ηΦkT/(4Gc)].   (19)

At fixed R, η, T and Gc the arrest radius grows as the square root of the dose. The blister stops inside its collection circle, a* < R, if

ηΦ < 4Gc/(3kT).   (20)

Now replace the fixed supply by one that follows the crack: after each advance the blister has taken up the gas of its own area, M = ½ηΦπa². Equation (11), applied at the current M, gives

G = ¾ηΦkT,

independent of a. There is then no arrest radius. The crack keeps growing if ηΦ exceeds 4Gc/(3kT), and does not grow if ηΦ is smaller. The threshold is the one in (20). Arrest by (14) thus rests on the supply of gas being finite.

10. STIFFNESS OF A (111) SILICON LAYER

The stiffness is needed for p* and w₀*, not for a*. A (111) layer of a cubic crystal meets the in-plane isotropy of (P1), as follows.

Let S₁₁, S₁₂, S₄₄ be the cubic compliances:

S₁₁ = (C₁₁ + C₁₂)/[(C₁₁ − C₁₂)(C₁₁ + 2C₁₂)],
S₁₂ = −C₁₂/[(C₁₁ − C₁₂)(C₁₁ + 2C₁₂)],
S₄₄ = 1/C₄₄.

Take two perpendicular unit vectors n and m in the (111) plane. Their components along the cube axes satisfy Σnᵢ = 0 and Σnᵢ² = 1. Squaring the first sum gives Σnᵢnⱼ = −½ over the three pairs. Squaring this in turn, and using Σnᵢ = 0, gives Σnᵢ²nⱼ² = ¼ over pairs. Hence Σnᵢ⁴ = ½.

The vectors n, m and (1,1,1)/√3 are orthonormal, so nᵢ² + mᵢ² = 2/3 for each i. Therefore Σnᵢ²mᵢ² = 2/3 − ½ = 1/6. From Σnᵢmᵢ = 0 the sum of nᵢnⱼmᵢmⱼ over pairs is −1/12.

Unit tension along n causes the normal strains S₁₁nᵢ² + S₁₂(1 − nᵢ²) and the shear strains ½S₄₄nᵢnⱼ on the cube axes. Projected on n and on m, the strains per unit stress are

s = (S₁₁ + S₁₂)/2 + S₄₄/4,
t = (S₁₁ + 5S₁₂)/6 − S₄₄/12.

Neither depends on the direction of n within the plane, so the layer is elastically isotropic in its plane. Its in-plane Young's modulus is 1/s and its in-plane Poisson ratio is −t/s. The bending stiffness is

D = h³s/[12(s² − t²)].   (21)

11. NUMERICAL ILLUSTRATION: HYDROGEN-IMPLANTED SILICON AT 500 °C

Model. A (111) silicon wafer has received a dose Φ = 4 × 10¹⁶ cm⁻² of hydrogen atoms. It is annealed at 500 °C, T = (500 + 273.15) K = 773.15 K, under an outside pressure of 0.100 MPa.

Assumed parameters of the model:
• collected fraction η = 0.4
• collection radius R = 10 µm
• layer thickness h = 1 µm
• crack energy Gc = 2 J/m²

Elastic constants of silicon, compiled values by Oses 2018: C₁₁ = 165.64 GPa, C₁₂ = 63.94 GPa, C₄₄ = 79.51 GPa. The compilation states no temperature for them; the model uses them at T and assigns them to the implanted layer.

Step 1, gas content. kT = 1.07 × 10⁻²⁰ J. Equation (18) gives M = 2.51 × 10¹⁰ molecules.

Step 2, arrest radius. Equation (14) gives

a* = 8.00 µm.

Equation (19) gives the same value. The collected dose ηΦ = 1.60 × 10¹⁶ cm⁻² lies below the threshold 4Gc/(3kT) = 2.50 × 10¹⁶ cm⁻² of (20), so the blister stops inside its collection circle.

Step 3, plate. The in-plane Young's modulus is 1/s = 169 GPa and the in-plane Poisson ratio is 0.262. Equation (21) gives D = 1.51 × 10⁻⁸ J.

Step 4, state at arrest. Equations (15) give the pressure p* = 30.7 MPa and the height w₀* = 130 nm.

Step 5, premises.
• Thin plate: h/a* = 0.125.
• Small deflection: w₀*/h = 0.130. By (17) the stretching energy of this deflection is at most 0.58 % of the bending energy.
• Outside pressure: p₀/p* = 0.0033. By Section 8 the outside pressure lowers the squared arrest radius by less than 0.33 %.

Result of the model: the blister arrests at a radius of 8.00 µm. At the same M, T and Gc, another layer thickness within (P1) to (P7) changes p* and w₀* but leaves this radius as it is.